**Magnetic deflection of a fast electron by a thin film, from force and from phase**

The program tests sin θ = eBt/p for an electron of charge −e and relativistic momentum p crossing a film of thickness t with in-plane induction B. It asserts that this formula agrees with a numerically integrated trajectory through a non-uniform induction profile, both at a mean of 1 T and at 30000 T, where sin θ differs clearly from θ. It also asserts the form of the phase-shifted wave symbolically, the phase gradient eBt/ħ from a loop integral in a different gauge, and the far-field direction of a finite beam from a Fourier transform. Further assertions compare the stray-field loss (2/π) arctan(W/L), at the centre of a uniformly magnetised rectangular element of length L along its magnetisation and width W, with direct integration over magnetic charge. The wedge deflection is compared with exact refraction, and the characteristic energy-loss angle with the least momentum transfer. For 200 keV, 20 nm and 1 T, the formula, the trajectory and the far field all give 12.1283 microradians. The output also sizes the stray field, thickness wedge and energy loss, using rough values for iron where material data are needed.

## Program and output

```python
# Result under test: an electron (charge -e, momentum p along +z) crossing a film
# of thickness t with induction B along +y is turned towards +x by
#     sin(theta) = e B t / p,
# and the Aharonov-Bohm phase gradient e B t / hbar gives the same angle
# through sin(theta) = (hbar / p) * d(phase)/dx.
# T: kinetic energy, v: speed, lambda = h/p: wavelength, A: vector potential.
# SI units inside the program; laboratory units in the printout.
import numpy as np
import sympy as sp
from scipy.constants import c, e, h, hbar, m_e
from scipy.integrate import dblquad, quad, solve_ivp

energy_eV = 200e3
thickness = 20e-9
induction = 1.0
rest_energy = m_e * c**2


def momentum(kinetic_eV):
    kinetic = kinetic_eV * e
    return np.sqrt(kinetic**2 + 2 * kinetic * rest_energy) / c


p = momentum(energy_eV)
gamma = 1 + energy_eV * e / rest_energy
speed = c * np.sqrt(1 - 1 / gamma**2)
assert abs(gamma * m_e * speed / p - 1) < 1e-12
wavelength = h / p
theta = e * induction * thickness / p
gradient = e * induction * thickness / hbar


# Trajectory under the vector Lorentz force. The induction follows a smooth
# profile with mean value B. Lengths in t, times in t/c, momenta in m c.
def profile(z):
    return 2 * np.sin(np.pi * z)**2 if 0 <= z <= 1 else 0.0


def trajectory_angle(mean_field):
    strength = e * mean_field * thickness / (m_e * c)

    def rate(time, state):
        u = state[3:]
        velocity = u / np.sqrt(1 + u @ u)
        field = np.array([0.0, profile(state[2]), 0.0])
        return np.concatenate([velocity, -strength * np.cross(velocity, field)])

    def leaves_film(time, state):
        return state[2] - 1
    leaves_film.terminal = True
    leaves_film.direction = 1
    start = [0, 0, 0, 0, 0, gamma * speed / c]
    run = solve_ivp(rate, (0, 10), start, method="DOP853", events=leaves_film,
                    rtol=1e-12, atol=1e-14, max_step=0.02)
    assert run.status == 1
    final = run.y_events[0][0]
    return np.arctan2(final[3], final[5])


theta_path = trajectory_angle(induction)
assert abs(theta_path / theta - 1) < 1e-7
# A very strong field separates sin(theta) from theta and tan(theta).
strong_field = 3e4
strong_sine = e * strong_field * thickness / p
assert abs(np.sin(trajectory_angle(strong_field)) / strong_sine - 1) < 1e-7

# Wave equation (-i hbar grad + e A)^2 psi = p^2 psi, with A_z = -B x in the film:
# the phase-shifted plane wave must leave only the residual (e B z)^2.
x, z = sp.symbols("x z", real=True)
k_s, e_s, b_s, hb_s = sp.symbols("k e B hbar", positive=True)
psi = sp.exp(sp.I * (k_s * z + e_s * b_s * x * z / hb_s))


def kinetic_x(f):
    return -sp.I * hb_s * sp.diff(f, x)


def kinetic_z(f):
    return -sp.I * hb_s * sp.diff(f, z) - e_s * b_s * x * f


total = kinetic_x(kinetic_x(psi)) + kinetic_z(kinetic_z(psi))
residual = sp.simplify(sp.expand(total / psi) - (hb_s * k_s)**2)
assert sp.simplify(residual - (e_s * b_s * z)**2) == 0

# Loop integral of A in an awkward gauge (lengths in t, induction in B).
shape = 2 * sp.sin(sp.pi * z)**2
gauge = sp.sin(x + 2 * z) + x**2 * z
a_x = sp.diff(gauge, x)
a_z = -x * shape + sp.diff(gauge, z)
assert sp.simplify(sp.diff(a_x, z) - sp.diff(a_z, x) - shape) == 0
f_x = sp.lambdify((x, z), a_x, "numpy")
f_z = sp.lambdify((x, z), a_z, "numpy")
x1, x2 = 0.3, 1.7
loop = (quad(lambda s: f_z(x2, s), 0, 1)[0] - quad(lambda s: f_x(s, 1), x1, x2)[0]
        - quad(lambda s: f_z(x1, s), 0, 1)[0] + quad(lambda s: f_x(s, 0), x1, x2)[0])
loop_phase = -(e / hbar) * loop * induction * thickness**2
loop_gradient = loop_phase / ((x2 - x1) * thickness)
assert abs(loop_gradient / gradient - 1) < 1e-9

# Far-field direction of a finite beam carrying the phase -(e/hbar) int A_z dz.
points, window, beam_sigma = 4096, 16e-6, 0.5e-6
position = (np.arange(points) - points // 2) * window / points
depth = (np.arange(200) + 0.5) / 200
mean_shape = np.mean([profile(s) for s in depth])
a_z_integral = -induction * position * mean_shape * thickness
beam = np.exp(-position**2 / (4 * beam_sigma**2) - 1j * e / hbar * a_z_integral)
intensity = np.abs(np.fft.fft(beam))**2
wave_number = 2 * np.pi * np.fft.fftfreq(points, window / points)
mean_k = np.sum(wave_number * intensity) / np.sum(intensity)
theta_wave = np.arcsin(hbar * mean_k / p)
assert abs(theta_wave / theta_path - 1) < 1e-7


# Stray field of a rectangular element: length L along M, width W.
# The fraction lost at its centre is tested against integration over the
# magnetic charge of both end faces and along the whole electron path.
def stray_fraction(width_over_length):
    return 2 / np.pi * np.arctan(width_over_length)


for ratio in (0.1, 1.0, 5.0):
    direct = 2 * dblquad(lambda s, y: 0.5 / (4 * np.pi * (0.25 + y*y + s*s)**1.5),
                         -ratio / 2, ratio / 2, -np.inf, np.inf)[0]
    assert abs(direct - stray_fraction(ratio)) < 1e-6
element_length, element_width = 10e-6, 1e-6
stray = stray_fraction(element_width / element_length)

# Rough values for iron, used only to size effects outside the model.
iron_induction = 2.1
inner_potential = 20.0
loss_eV = 20.0
free_path = 100e-9
lattice_constant = 0.287e-9
slope = 0.01

# Thickness wedge: formula against exact refraction at the sloping exit face.
wedge = e * inner_potential * slope / (p * speed)
index = momentum(energy_eV + inner_potential) / p
face_angle = np.arctan(slope)
refracted = np.arcsin(index * np.sin(face_angle)) - face_angle
assert abs(refracted / wedge - 1) < 1e-3  # wedge formula is first order in the potential

# Energy loss: characteristic angle from the least momentum transfer.
loss_angle = loss_eV * e / (p * speed)
least_transfer = (p - momentum(energy_eV - loss_eV)) / p
assert abs(least_transfer / loss_angle - 1) < 1e-3
loss_change = p / momentum(energy_eV - loss_eV) - 1
inelastic_share = 1 - np.exp(-thickness / free_path)
bragg = wavelength / (lattice_constant / np.sqrt(2))
theta_slow = e * induction * thickness / np.sqrt(2 * m_e * energy_eV * e)
spin_ratio = e * hbar * induction / p**2

print(f"Kinetic energy: {energy_eV/1e3:.0f} keV")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"In-plane induction: {induction:.1f} T")
print(f"Electron rest energy: {rest_energy/e/1e3:.3f} keV")
print(f"Momentum times c: {p*c/e/1e3:.2f} keV")
print(f"Momentum p: {p:.4e} kg m/s")
print(f"Speed v/c: {speed/c:.4f}")
print(f"Product p v: {p*speed/e/1e3:.2f} keV")
print(f"Wavelength: {wavelength*1e12:.4f} pm")
print(f"Transverse momentum e B t: {e*induction*thickness:.4e} kg m/s")
print(f"Angle, formula e B t / p: {theta*1e6:.4f} microrad")
print(f"Angle, formula, converted: {np.degrees(theta):.3e} degree")
print(f"Angle, integrated trajectory: {theta_path*1e6:.4f} microrad")
print(f"Angle, far field of phase-shifted beam: {theta_wave*1e6:.4f} microrad")
print(f"Angle with nonrelativistic momentum: {theta_slow*1e6:.4f} microrad")
print(f"Excess of nonrelativistic angle: {100*(theta_slow/theta-1):.2f} %")
print(f"Phase gradient, formula: {gradient*1e-9:.6f} rad/nm")
print(f"Phase gradient, loop integral: {loop_gradient*1e-9:.6f} rad/nm")
print(f"Phase difference over 100 nm: {gradient*100e-9:.4f} rad")
print(f"Width for a phase of 2 pi: {2*np.pi/gradient*1e9:.2f} nm")
print(f"Sideways shift inside film, theta t/2: {theta*thickness/2*1e12:.4f} pm")
print(f"Image shift at 1 mm defocus: {theta*1e-3*1e9:.2f} nm")
print(f"Wave-equation residual at exit over p^2: {theta**2:.2e}")
print(f"Spin term e hbar B over p^2: {spin_ratio:.2e}")
print(f"Strong-field test: B = {strong_field:.0f} T, sin(theta) = {strong_sine:.4f}")
print(f"Element length along M: {element_length*1e6:.0f} um")
print(f"Element width: {element_width*1e6:.0f} um")
print(f"Deflection lost to stray field at centre: {100*stray:.2f} %")
print(f"Same loss for a square element: {100*stray_fraction(1.0):.1f} %")
print(f"Iron, rough induction: {iron_induction:.1f} T")
print(f"Iron, angle for same thickness: {theta*iron_induction/induction*1e6:.1f} microrad")
print(f"Iron, rough inner potential: {inner_potential:.0f} V")
print(f"Assumed thickness slope: {slope:.2f} nm/nm")
print(f"Wedge deflection: {wedge*1e6:.3f} microrad")
print(f"Slope whose wedge angle equals the 1 T angle: {slope*theta/wedge:.3f} nm/nm")
print(f"Iron, rough typical energy loss: {loss_eV:.0f} eV")
print(f"Characteristic angle of that loss: {loss_angle*1e6:.1f} microrad")
print(f"Change of magnetic angle for that loss at film entrance: {100*loss_change:.4f} %")
print(f"Iron, rough inelastic mean free path: {free_path*1e9:.0f} nm")
print(f"Share of electrons losing energy: {100*inelastic_share:.0f} %")
print(f"Iron, rough lattice constant: {lattice_constant*1e9:.3f} nm")
print(f"Iron, first Bragg deflection (110): {bragg*1e3:.1f} mrad")
print("checks complete")
```

Running it gives:

```
Kinetic energy: 200 keV
Film thickness: 20 nm
In-plane induction: 1.0 T
Electron rest energy: 510.999 keV
Momentum times c: 494.37 keV
Momentum p: 2.6420e-22 kg m/s
Speed v/c: 0.6953
Product p v: 343.74 keV
Wavelength: 2.5079 pm
Transverse momentum e B t: 3.2044e-27 kg m/s
Angle, formula e B t / p: 12.1283 microrad
Angle, formula, converted: 6.949e-04 degree
Angle, integrated trajectory: 12.1283 microrad
Angle, far field of phase-shifted beam: 12.1283 microrad
Angle with nonrelativistic momentum: 13.2621 microrad
Excess of nonrelativistic angle: 9.35 %
Phase gradient, formula: 0.030385 rad/nm
Phase gradient, loop integral: 0.030385 rad/nm
Phase difference over 100 nm: 3.0385 rad
Width for a phase of 2 pi: 206.78 nm
Sideways shift inside film, theta t/2: 0.1213 pm
Image shift at 1 mm defocus: 12.13 nm
Wave-equation residual at exit over p^2: 1.47e-10
Spin term e hbar B over p^2: 2.42e-10
Strong-field test: B = 30000 T, sin(theta) = 0.3638
Element length along M: 10 um
Element width: 1 um
Deflection lost to stray field at centre: 6.35 %
Same loss for a square element: 50.0 %
Iron, rough induction: 2.1 T
Iron, angle for same thickness: 25.5 microrad
Iron, rough inner potential: 20 V
Assumed thickness slope: 0.01 nm/nm
Wedge deflection: 0.582 microrad
Slope whose wedge angle equals the 1 T angle: 0.208 nm/nm
Iron, rough typical energy loss: 20 eV
Characteristic angle of that loss: 58.2 microrad
Change of magnetic angle for that loss at film entrance: 0.0058 %
Iron, rough inelastic mean free path: 100 nm
Share of electrons losing energy: 18 %
Iron, rough lattice constant: 0.287 nm
Iron, first Bragg deflection (110): 12.4 mrad
checks complete
```
